# Peak Internal Quantum Efficiency of an LED in the ABC Model: test program

```python
"""
Result under test: for recombination R = A n + B n^2 + C n^3 with constant
positive A, B, C, the efficiency eta = B n^2 / R has one maximum, at
n = sqrt(A/C), with value B / (B + 2 sqrt(A C)).
n: carrier density (cm^-3), equal for electrons and holes
A: defect coefficient (s^-1); B: radiative coefficient (cm^3/s)
C: Auger coefficient (cm^6/s); J: current density (A/cm^2)
The last part sizes band filling, field screening, heating and leakage
for a hard-walled quantum well with rough blue-InGaN-like parameters.
The leakage estimate assumes a separate electron-blocking layer.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, expit

q, k_B, hbar = const.e, const.k, const.hbar
m0, eps0 = const.m_e, const.epsilon_0


def total_rate(n, A, B, C):
    return A * n + B * n**2 + C * n**3


def efficiency(n, A, B, C):
    return B * n**2 / total_rate(n, A, B, C)


def numeric_peak(function, low, high):
    """Global grid search in the logarithm, then local refinement."""
    u = np.linspace(np.log(low), np.log(high), 81)
    values = np.array([function(np.exp(v)) for v in u])
    i = int(np.argmax(values))
    assert 0 < i < len(u) - 1
    found = minimize_scalar(lambda v: -function(np.exp(v)),
                            bounds=(u[i - 1], u[i + 1]), method="bounded",
                            options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


# --- Symbolic tests: completed square and the only stationary point ---
ns, As, Bs, Cs = sp.symbols("n A B C", positive=True)
square = (sp.sqrt(As / ns) - sp.sqrt(Cs * ns))**2 + 2 * sp.sqrt(As * Cs)
assert sp.simplify(sp.expand(square) - As / ns - Cs * ns) == 0
slope = sp.diff(Bs * ns**2 / (As * ns + Bs * ns**2 + Cs * ns**3), ns)
slope_formula = Bs * (As - Cs * ns**2) / (As + Bs * ns + Cs * ns**2)**2
assert sp.simplify(slope - slope_formula) == 0
stationary = sp.solve(sp.numer(sp.cancel(slope)), ns)
assert len(stationary) == 1
assert sp.simplify(stationary[0]**2 - As / Cs) == 0

# --- Numerical maxima for random coefficients ---
rng = np.random.default_rng(4)
worst_position, worst_value = 0.0, 0.0
for _ in range(20):
    a = 10**rng.uniform(6, 8)
    b = 10**rng.uniform(-12, -10)
    c = 10**rng.uniform(-31, -29)
    n_num, eta_num = numeric_peak(lambda n: efficiency(n, a, b, c),
                                  1e16, 1e21)
    worst_position = max(worst_position, abs(n_num / np.sqrt(a / c) - 1))
    eta_formula = b / (b + 2 * np.sqrt(a * c))
    worst_value = max(worst_value, abs(eta_num / eta_formula - 1))
# A flat maximum limits the position to about the root of rounding error.
assert worst_position < 1e-5
assert worst_value < 1e-10

# --- Worked example ---
A, B, C = 1e7, 2e-11, 1e-30
d_nm = 3.0
d_cm = d_nm * 1e-7
n_pk = np.sqrt(A / C)
eta_pk = B / (B + 2 * np.sqrt(A * C))
Q = B / np.sqrt(A * C)
J_pk = q * d_cm * (A / C) * (B + 2 * np.sqrt(A * C))


def current(n):
    return q * d_cm * total_rate(n, A, B, C)


def density_from_current(J):
    return np.exp(brentq(lambda u: np.log(current(np.exp(u)) / J),
                         np.log(1e13), np.log(1e22)))


J_num, eta_J = numeric_peak(
    lambda J: efficiency(density_from_current(J), A, B, C), 1e-2, 1e4)
assert abs(J_num / J_pk - 1) < 1e-4
assert abs(eta_J / eta_pk - 1) < 1e-9

# Universal shape, symmetry and equal losses at the numerical maximum
x = np.array([0.03, 0.1, 0.4, 1.0, 2.5, 10.0, 30.0])
assert np.allclose(efficiency(x * n_pk, A, B, C), Q / (Q + x + 1 / x),
                   rtol=1e-12)
assert np.allclose(efficiency(x * n_pk, A, B, C),
                   efficiency(n_pk / x, A, B, C), rtol=1e-12)
n_found, eta_found = numeric_peak(lambda n: efficiency(n, A, B, C),
                                  1e16, 1e21)
for loss in (A * n_found, C * n_found**3):
    share = loss / total_rate(n_found, A, B, C)
    assert abs(share - (1 - eta_found) / 2) < 1e-5

# Without Auger loss, or without defect loss, there is no interior peak
n_grid = np.logspace(15, 21, 100)
assert np.all(np.diff(efficiency(n_grid, A, B, 0.0)) > 0)
assert np.all(np.diff(efficiency(n_grid, 0.0, B, C)) < 0)

# Sensitivity of the peak value, from numerical maxima
step = 1e-3
for which in ("A", "C"):
    logs = []
    for s in (step, -step):
        a = A * np.exp(s) if which == "A" else A
        c = C * np.exp(s) if which == "C" else C
        logs.append(np.log(numeric_peak(
            lambda n: efficiency(n, a, B, c), 1e16, 1e21)[1]))
    derivative = (logs[0] - logs[1]) / (2 * step)
    assert abs(derivative + (1 - eta_pk) / 2) < 1e-6
eta_double_A = numeric_peak(lambda n: efficiency(n, 2 * A, B, C),
                            1e16, 1e21)

# --- Neglected effects: rough parameters of the well ---
mass_e, mass_h = 0.2, 1.5
eps_r = 10.0
field0 = 1.5            # built-in field, MV/cm
barrier_eV = 0.5        # electron subband edge to top of an assumed blocking
                        # layer; the well's own step is much lower
T_room, T_hot = 300.0, 360.0


def sheet_density(n):
    return n * 1e6 * d_nm * 1e-9    # m^-2


def state_density(mass, T):
    return mass * m0 * k_B * T / (np.pi * hbar**2)    # m^-2


def reduced_level(n, mass, T):
    """Quasi-Fermi level above the subband edge, divided by kT."""
    return np.log(np.expm1(sheet_density(n) / state_density(mass, T)))


def pair_coefficient(n, T):
    """Radiative coefficient, up to a constant, with Fermi filling."""
    mu_e, mu_h = reduced_level(n, mass_e, T), reduced_level(n, mass_h, T)
    part_e = mass_h / (mass_e + mass_h)
    part_h = mass_e / (mass_e + mass_h)
    integral = quad(lambda t: expit(mu_e - part_e * t)
                    * expit(mu_h - part_h * t), 0, 80,
                    epsabs=0, epsrel=1e-9, limit=200)[0]
    return k_B * T * integral / sheet_density(n)**2


n_low = 1e14
pair_low = pair_coefficient(n_low, T_room)
boltzmann = k_B * T_room / (state_density(mass_e, T_room)
                            * state_density(mass_h, T_room))
assert abs(pair_low / boltzmann - 1) < 1e-3
assert abs(pair_coefficient(n_low, T_hot) / pair_low
           - T_room / T_hot) < 1e-3


def filling_factor(n, T=T_room):
    return pair_coefficient(n, T) / pair_low


def well_states(mass, field, sign):
    """Two lowest states between hard walls; field in MV/cm, energy in eV."""
    points = 400
    h = d_nm / (points + 1)
    z = h * np.arange(1, points + 1)
    kinetic = hbar**2 / (2 * mass * m0) / q * 1e18    # eV nm^2
    diagonal = 2 * kinetic / h**2 + sign * 0.1 * field * z
    off = -kinetic / h**2 * np.ones(points - 1)
    return eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 1))


def overlap_squared(field):
    psi_e = well_states(mass_e, field, +1)[1][:, 0]
    psi_h = well_states(mass_h, field, -1)[1][:, 0]
    return float(np.dot(psi_e, psi_h)**2)


def screening_field(n):
    return q * sheet_density(n) / (eps0 * eps_r) / 1e8    # MV/cm


# Solver checks: flat well, and hole held against one wall by the field
flat_energy = (hbar * np.pi / (d_nm * 1e-9))**2 / (2 * mass_e * m0) / q
assert abs(well_states(mass_e, 0.0, 1)[0][0] / flat_energy - 1) < 1e-3
assert abs(overlap_squared(0.0) - 1) < 1e-8
hole_levels = well_states(mass_h, field0, -1)[0]
force = q * field0 * 1e8
airy_energy = (-ai_zeros(1)[0][0]
               * (hbar**2 * force**2 / (2 * mass_h * m0))**(1 / 3) / q)
assert abs((hole_levels[0] + 0.1 * field0 * d_nm) / airy_energy - 1) < 0.01

overlap0 = overlap_squared(field0)


def screening_factor(n):
    return overlap_squared(max(field0 - screening_field(n), 0.0)) / overlap0


def changed_peak(factor):
    return numeric_peak(lambda n: efficiency(n, A, B * factor(n), C),
                        1e17, 5e19)


peak_fill = changed_peak(filling_factor)
peak_screen = changed_peak(screening_factor)
peak_both = changed_peak(lambda n: filling_factor(n) * screening_factor(n))
peak_hot = changed_peak(lambda n: filling_factor(n, T_hot))
# B falling with n moves the peak down; B rising with n moves it up
assert peak_fill[0] < n_pk and peak_fill[1] < eta_pk
assert peak_screen[0] > n_pk and peak_screen[1] > eta_pk


def leakage(T):
    """One-way thermal flux over the barrier, A/cm^2."""
    kT = k_B * T
    mass = mass_e * m0
    gap = barrier_eV * q / kT - reduced_level(n_pk, mass_e, T)
    density = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5 * np.exp(-gap)
    flux_current = q * density * np.sqrt(kT / (2 * np.pi * mass)) / 1e4
    # Independent sum over Fermi-filled states moving towards the barrier
    supply = quad(lambda t: np.log1p(np.exp(-gap - t)), 0, 60,
                  epsabs=0, epsrel=1e-8)[0]
    summed = q * kT / const.h * state_density(mass_e, T) * supply / 1e4
    assert abs(flux_current / summed - 1) < 1e-4
    return flux_current


leak_room, leak_hot = leakage(T_room), leakage(T_hot)

# --- Output ---
print(f"Random test, worst relative error in n: {worst_position:.1e}")
print(f"Random test, worst relative error in eta: {worst_value:.1e}")
print(f"A = {A:.1e} s^-1")
print(f"B = {B:.1e} cm^3/s")
print(f"C = {C:.1e} cm^6/s")
print(f"Well thickness = {d_nm:.1f} nm")
print(f"sqrt(AC) = {np.sqrt(A * C):.3e} cm^3/s")
print(f"Q = B/sqrt(AC) = {Q:.3f}")
print(f"Peak density, formula = {n_pk:.3e} cm^-3")
print(f"Peak density, numerical search = {n_found:.3e} cm^-3")
print(f"Peak efficiency, formula = {eta_pk:.4f}")
print(f"Peak efficiency, numerical search = {eta_found:.4f}")
print(f"Peak current density, formula = {J_pk:.2f} A/cm^2")
print(f"Peak current density, search = {J_num:.2f} A/cm^2")
print(f"Defect rate at peak = {A * n_pk:.3e} cm^-3 s^-1")
print(f"Radiative rate at peak = {B * n_pk**2:.3e} cm^-3 s^-1")
print(f"Auger rate at peak = {C * n_pk**3:.3e} cm^-3 s^-1")
print(f"Share of each loss at peak = {(1 - eta_pk) / 2:.4f}")
print("Table: n/n_pk, n (cm^-3), J (A/cm^2), eta, light/light at peak")
for ratio in (0.1, 0.3, 1.0, 3.0, 10.0):
    n = ratio * n_pk
    light = B * n**2 / (B * n_pk**2)
    print(f"  {ratio:4.1f}  {n:.3e}  {current(n):.4g}  "
          f"{efficiency(n, A, B, C):.4f}  {light:.4g}")
print(f"A doubled: peak density = {eta_double_A[0]:.3e} cm^-3")
print(f"A doubled: peak efficiency = {eta_double_A[1]:.4f}")
print(f"Electron, hole mass = {mass_e}, {mass_h} free-electron masses")
print(f"Sheet density at peak = {sheet_density(n_pk) / 1e4:.3e} cm^-2")
edge_e = expit(reduced_level(n_pk, mass_e, T_room))
edge_h = expit(reduced_level(n_pk, mass_h, T_room))
print(f"Band-edge occupation, electrons = {edge_e:.3f}")
print(f"Band-edge occupation, holes = {edge_h:.3f}")
print(f"Filling: B(n_pk)/B(low n) = {filling_factor(n_pk):.3f}")
print(f"Filling: peak n = {peak_fill[0]:.2e} cm^-3, "
      f"eta = {peak_fill[1]:.3f}")
print(f"Built-in field = {field0:.2f} MV/cm, permittivity = {eps_r:.0f}")
print(f"Screening field at n_pk = {screening_field(n_pk):.3f} MV/cm")
print(f"Squared overlap in built-in field = {overlap0:.3f}")
print(f"Screening: B(n_pk)/B(low n) = {screening_factor(n_pk):.3f}")
print(f"Screening: peak n = {peak_screen[0]:.2e} cm^-3, "
      f"eta = {peak_screen[1]:.3f}")
print(f"Both: peak n = {peak_both[0]:.2e} cm^-3, eta = {peak_both[1]:.3f}")
spacing = hole_levels[1] - hole_levels[0]
print(f"Hole subband spacing in field = {spacing:.3f} eV")
print(f"kT at {T_room:.0f} K = {k_B * T_room / q:.4f} eV")
print(f"Low-density B({T_hot:.0f} K)/B({T_room:.0f} K) = "
      f"{filling_factor(n_low, T_hot):.3f}")
print(f"Filling at {T_hot:.0f} K: peak n = {peak_hot[0]:.2e} cm^-3, "
      f"eta = {peak_hot[1]:.3f}")
print(f"Leakage barrier = {barrier_eV:.2f} eV")
print(f"Leakage at {T_room:.0f} K = {leak_room:.2e} A/cm^2, "
      f"over J_pk = {leak_room / J_pk:.1e}")
print(f"Leakage at {T_hot:.0f} K = {leak_hot:.2e} A/cm^2, "
      f"over J_pk = {leak_hot / J_pk:.1e}")
print("done: every assertion held")
```

Printed output:

```
Random test, worst relative error in n: 3.8e-07
Random test, worst relative error in eta: 1.8e-14
A = 1.0e+07 s^-1
B = 2.0e-11 cm^3/s
C = 1.0e-30 cm^6/s
Well thickness = 3.0 nm
sqrt(AC) = 3.162e-12 cm^3/s
Q = B/sqrt(AC) = 6.325
Peak density, formula = 3.162e+18 cm^-3
Peak density, numerical search = 3.162e+18 cm^-3
Peak efficiency, formula = 0.7597
Peak efficiency, numerical search = 0.7597
Peak current density, formula = 12.65 A/cm^2
Peak current density, search = 12.65 A/cm^2
Defect rate at peak = 3.162e+25 cm^-3 s^-1
Radiative rate at peak = 2.000e+26 cm^-3 s^-1
Auger rate at peak = 3.162e+25 cm^-3 s^-1
Share of each loss at peak = 0.1201
Table: n/n_pk, n (cm^-3), J (A/cm^2), eta, light/light at peak
   0.1  3.162e+17  0.2496  0.3851  0.01
   0.3  9.487e+17  1.362  0.6351  0.09
   1.0  3.162e+18  12.65  0.7597  1
   3.0  9.487e+18  132.1  0.6549  9
  10.0  3.162e+19  2496  0.3851  100
A doubled: peak density = 4.472e+18 cm^-3
A doubled: peak efficiency = 0.6910
Electron, hole mass = 0.2, 1.5 free-electron masses
Sheet density at peak = 9.487e+11 cm^-2
Band-edge occupation, electrons = 0.355
Band-edge occupation, holes = 0.057
Filling: B(n_pk)/B(low n) = 0.964
Filling: peak n = 3.05e+18 cm^-3, eta = 0.753
Built-in field = 1.50 MV/cm, permittivity = 10
Screening field at n_pk = 0.172 MV/cm
Squared overlap in built-in field = 0.514
Screening: B(n_pk)/B(low n) = 1.104
Screening: peak n = 3.54e+18 cm^-3, eta = 0.778
Both: peak n = 3.38e+18 cm^-3, eta = 0.771
Hole subband spacing in field = 0.148 eV
kT at 300 K = 0.0259 eV
Low-density B(360 K)/B(300 K) = 0.833
Filling at 360 K: peak n = 3.07e+18 cm^-3, eta = 0.719
Leakage barrier = 0.50 eV
Leakage at 300 K = 4.75e-03 A/cm^2, over J_pk = 3.8e-04
Leakage at 360 K = 1.38e-01 A/cm^2, over J_pk = 1.1e-02
done: every assertion held
```
